# The Filippetti-Spaldin pseudo-SIC projector and its factor one half, part 1

(Sections cited here and not found follow in the second part.)

**Q.** The Perdew-Zunger self-interaction correction already exists. Why does a solid need another construction?

**A.** Because of how it scales with the size of the orbital. Atomic units are used in the algebra, the functional is the LSDA, and one spin channel, called \(\uparrow\), is treated. For a normalised density \(\rho\) define
\[ V_{HXC}[\rho]=V_H[\rho]+v_{xc}^{\uparrow}[\rho,0], \]
the Hartree potential plus the exchange-correlation potential of the fully polarised density. Perdew-Zunger adds \(-V_{HXC}[|\psi|^2]\) to the equation of each occupied orbital \(\psi\). A Bloch state in a crystal of volume \(\Omega=L^3\) has \(|\psi|^2\sim1/\Omega\). Its Hartree potential is that of a unit charge spread over a length \(L\), of order \(1/L\). Its exchange potential is \(-(6|\psi|^2/\pi)^{1/3}\), also of order \(1/L\), and local correlation vanishes with the density as well. Evaluated on Bloch states, the correction disappears as \(L\to\infty\), even for a narrow band built from one tight atomic orbital.

Pseudo-SIC moves the self-interaction from the Bloch states to fixed atomic orbitals \(\phi_i\), taken here as real and orthonormal, with densities \(n_i\) equal to the spherical average of \(\phi_i^2\). The charge in \(\phi_i\) is
\[ p_i=\sum_{n\mathbf k}f_{n\mathbf k}\,|\langle\phi_i|\psi_{n\mathbf k}\rangle|^2 , \]
with \(\psi_{n\mathbf k}\) normalised over the crystal and \(0\le f\le1\). Each term is non-negative, and replacing every \(f\) by 1 gives \(\langle\phi_i|\phi_i\rangle=1\) by completeness of the \(\psi\), so \(0\le p_i\le1\). If the \(\phi_i\) span the occupied states, \(\sum_ip_i=\sum f\). The potential to be removed from orbital \(i\) is assumed to be \(V_{HXC}[p_in_i]\). This reassignment defines the method and is not derived from the Perdew-Zunger functional.

**Q.** That is a different local potential for every \(i\). How does one Hamiltonian for all bands come out of it?

**A.** By asking for an operator that acts on \(\phi_i\) as the local potential does and has rank one. Let \(\gamma_i=V_{HXC}[p_in_i]\,\phi_i\). A Hermitian operator of rank one is \(A=a|\chi\rangle\langle\chi|\) with real \(a\). The condition \(A\phi_i=\gamma_i\) reads \(a\langle\chi|\phi_i\rangle\chi=\gamma_i\), so \(\chi\) is proportional to \(\gamma_i\). The constant can be absorbed in \(a\), so take \(\chi=\gamma_i\); then \(a\langle\gamma_i|\phi_i\rangle=1\). Summing over orbitals with the sign of a subtraction,
\[ \hat V=-\sum_i\frac{|\gamma_i\rangle\langle\gamma_i|}{C_i},\qquad C_i=\langle\phi_i|V_{HXC}[p_in_i]|\phi_i\rangle , \]
which is the Kleinman-Bylander form and needs \(C_i\neq0\). The sum gives \(\hat V\phi_j=-\gamma_j\) when \(\langle\gamma_i|\phi_j\rangle=0\) for \(i\ne j\). On one site this holds between different \(lm\), because the potential is spherical. Between sites, or between shells of equal \(lm\), the overlap is a neglected term.

**Q.** A rank-one operator discards most of the local potential. What is lost, and why not use the simpler \(C|\phi\rangle\langle\phi|\)?

**A.** Take the case where \(\phi=|0\rangle\) is a non-degenerate eigenstate of the uncorrected Hamiltonian (within its \(lm\) channel), with eigenstates \(|m\rangle\) and levels \(e_m\), and add \(-\lambda M\) with \(M\) real symmetric. Write the eigenvector as \(|0\rangle+\sum_{m\neq0}c_m|m\rangle\). The rows \(m\ne0\) of the eigenvalue equation give \((E-e+\lambda M_Q)c=-\lambda M_{Q0}\), where \(M_Q\) is the block with \(m,n\neq0\), \(M_{Q0}\) the column \(M_{m0}\), and \(e\) the diagonal matrix of the \(e_m\). Inserting \(c\) in row 0,
\[ E=e_0-\lambda M_{00}+\lambda^2M_{0Q}\,(E-e+\lambda M_Q)^{-1}M_{Q0}. \]
Inside the inverse put \(E=e_0-\lambda M_{00}+O(\lambda^2)\) and \(G=(e_0-e)^{-1}\). Then the inverse is \(G-\lambda G(M_Q-M_{00})G+O(\lambda^2)\), and with \(y_m=M_{m0}/(e_0-e_m)\),
\[ E=e_0-\lambda M_{00}+\lambda^2\sum_{m}\frac{M_{m0}^2}{e_0-e_m}-\lambda^3\,y^{T}(M_Q-M_{00})\,y+O(\lambda^4). \]
The local potential has elements \(V_{mn}\), with \(V_{00}=C\). The separable operator has \(V_{m0}V_{0n}/C\), whose column \(n=0\) is \(V_{m0}\). The first two orders involve that column alone and agree. The third order differs through \(M_Q\):
\[ E_{sep}-E_{loc}=\lambda^3\,y^TWy+O(\lambda^4),\qquad W_{mn}=V_{mn}-V_{m0}V_{0n}/C . \]
The plain projector has \(M_{m0}=0\) and misses the whole second-order sum.

The real system used throughout is the Si atom, \(3s^23p_\uparrow^2\), in non-relativistic all-electron central-field LSDA (Slater exchange, VWN5 correlation) with an even-tempered radial Gaussian basis; the numbers are listed in the numerical output after the text. For \(3p_\uparrow\) at \(p=1\), both coefficients were tested, to 2% of their values, against diagonalisation at \(\lambda=\pm0.05\). The second-order sum is 0.00117 eV and \(y^TWy=0.00020\) eV. At \(\lambda=1\), without self-consistency, the levels are \(-7.8285\) eV (separable), \(-7.8287\) eV (local) and \(-7.8298\) eV (plain), so the differences 0.0002 and 0.0011 eV match the coefficients. The second-order sum is positive: terms with \(e_m>e_0\) are negative, the one level below is \(2p\), so the \(2p\) term outweighs the rest. For this level, at fixed density, the choice of projector is worth about a meV. Self-consistency can enlarge it, because the separable operator changes the orbital, and hence the density, at first order in \(\lambda\), while the plain projector does not. With the \(3p_\uparrow\) projector alone, the self-consistent separable level at \(\lambda=1\) lies about 8 meV above the plain one. The orders derived here do not carry over to Bloch states that differ from \(\phi\) at zeroth order.

**Q.** The working formula has \(p_i\) as a prefactor. Is \(V_{HXC}[p\,n_i]\) linear in \(p\)?

**A.** It is not. \(V_H[pn]=pV_H[n]\), but \(v_x^\uparrow[pn,0]=-(6pn/\pi)^{1/3}=p^{1/3}v_x^\uparrow[n,0]\). The method replaces \(V_{HXC}[pn_i]\) by \(pV_i\), with \(V_i=V_{HXC}[n_i]\). Then \(\gamma_i=p_iV_i\phi_i\) and \(C_i=p_i\epsilon_{HXC,i}\), where \(\epsilon_{HXC,i}=\langle\phi_i|V_i|\phi_i\rangle\). The numerator carries \(p_i^2\) and the denominator \(p_i\). With an overall scale \(\alpha\),
\[ \hat V^{SIC}=-\alpha\sum_ip_i\,\frac{|V_i\phi_i\rangle\langle V_i\phi_i|}{\epsilon_{HXC,i}},\qquad \langle\phi_i|\hat V^{SIC}|\phi_i\rangle=-\alpha\,p_i\,\epsilon_{HXC,i}, \]
the second relation neglecting the overlaps named above. This is the Filippetti-Spaldin potential, with \(\alpha=\tfrac12\).

As an approximation to \(C(p)\) the linear form is poor. For Si \(3p\), \(\epsilon_{HXC}=3.1980\) eV. At \(p=0.5\) the true \(C\) is \(-0.1645\) eV against the linear 1.5990 eV, and at \(p=0.25\) it is \(-1.5011\) eV against 0.7995 eV. The linear form has a different merit. \(C(p)\) is continuous and changes sign between \(p=0.5\) and 1, while \(\gamma\) is not zero there, since the potential keeps its tail \(p/r\). The unlinearised operator is therefore singular at some fractional occupation. The linear form is an interpolation that agrees at \(p=0\) and \(p=1\) and stays finite between.

**Q.** Then \(\alpha\) must come from elsewhere. What does Janak's theorem say about it?

**A.** Let \(E=\sum_jf_j\langle\psi_j|h|\psi_j\rangle+E_{HXC}[n]\), with \(n_\sigma=\sum_{j\in\sigma}f_j|\psi_j|^2\) and \(h\) the kinetic plus external operator, and let the orbitals solve \(H\psi_j=\epsilon_j\psi_j\), \(H=h+\delta E_{HXC}/\delta n_\sigma\). Vary one occupation \(f_i=p\). The explicit dependence gives \(\langle\psi_i|h|\psi_i\rangle+\int(\delta E_{HXC}/\delta n_\sigma)|\psi_i|^2=\epsilon_i\). The dependence through the orbitals gives \(\sum_jf_j\,2\,\mathrm{Re}\langle\partial_p\psi_j|H|\psi_j\rangle=\sum_jf_j\epsilon_j\,\partial_p\langle\psi_j|\psi_j\rangle=0\), since the norms are fixed. Hence \(dE/dp=\epsilon(p)\) along the self-consistent path, and the removal energy \(I=E(0)-E(1)\) obeys
\[ -I=\int_0^1\epsilon(p)\,dp . \]
The criterion for \(\alpha\) is that the corrected level at \(p=1\) equals \(-I\). The level must then be lowered by \(\Delta=\epsilon(1)+I\). Integrating by parts, \(\int_0^1\epsilon\,dp=\epsilon(1)-\int_0^1p\,\epsilon'dp\), so
\[ \Delta=\int_0^1p\,\epsilon'(p)\,dp,\qquad \alpha=\frac{\Delta}{\epsilon_{HXC}} , \]
where the second relation uses the first-order shift and ignores the response of the density to \(\hat V^{SIC}\). For smooth \(\epsilon\), expand about the midpoint: \(\epsilon(\tfrac12+s)=a+bs+\tfrac12\epsilon''s^2+\dots\). Odd powers drop out of the integral over \(|s|\le\tfrac12\), which is \(a+\epsilon''/24\), and out of the mean of the end points, which is \(a+\epsilon''/8\). So \(\int\epsilon\,dp=\tfrac12[\epsilon(0)+\epsilon(1)]-\epsilon''/12\) up to fourth derivatives, and with \(U=\epsilon(1)-\epsilon(0)\),
\[ \Delta=\frac U2+\frac{\epsilon''}{12}+\dots,\qquad \alpha\simeq\frac{U}{2\,\epsilon_{HXC}} . \]
The theorem supplies a half, multiplying the relaxed slope \(U\). The target \(I\) is the LSDA total-energy difference (\(\Delta\)SCF), with whatever errors it has.

**Q.** So where does \(\alpha=\tfrac12\) come from?

**A.** From one more assumption: that the level depends on \(p\) through the linearised self-potential and nothing else,
\[ \epsilon(p)=\epsilon(0)+p\,\epsilon_{HXC}. \]
Then \(\epsilon'=U=\epsilon_{HXC}\), \(\Delta=\epsilon_{HXC}\int_0^1p\,dp=\epsilon_{HXC}/2\) and \(\alpha=\tfrac12\). Written as
\[ -I=\big[\epsilon(1)-\epsilon_{HXC}\big]+\tfrac12\epsilon_{HXC}, \]
the bracket is the fully corrected level, and the last term cancels half the correction. The argument calls that term relaxation. The sign suits the name: letting the remaining electrons adjust lowers \(E(0)\) and raises \(-I=E(1)-E(0)\). The size does not follow from any adjustment of orbitals. In this model \(E(p)=E(0)+p\,\epsilon(0)+\tfrac12p^2\epsilon_{HXC}\), and the term is the self-energy left in \(E(1)\). The true statement is conditional: within the criterion above, \(\alpha=\tfrac12\) is equivalent to \(\int_0^1p\,\epsilon'dp=\epsilon_{HXC}/2\), and for a linear level to \(U=\epsilon_{HXC}\).

The match also concerns \(p=1\) alone. For a linear level \(-I=\epsilon(0)+U/2\), so the shift that brings \(\epsilon(p)=\epsilon(0)+pU\) to \(-I\) is \(-(p-\tfrac12)U\), the form of the DFT+U potential. The pseudo-SIC shift \(-\tfrac12pU\) equals it when \(p=1\) and vanishes at \(p=0\), where \(+U/2\) is wanted. For Si \(3p\), \(\epsilon(0)+I=-3.8645\) eV: the emptied level needs to rise by 3.86 eV and receives nothing.

**Q.** The assumption looks safest for a single electron, where the self-potential is the whole interaction. Does it hold there?

**A.** It fails there through exchange. Freeze the model orbital \(\phi=e^{-r}/\sqrt\pi\), \(n=e^{-2r}/\pi\), and keep Hartree and exchange. The charge inside \(r\) is \(1-e^{-2r}(1+2r+2r^2)\), and the shells outside contribute \(\int_r^\infty4s\,e^{-2s}ds=e^{-2r}(1+2r)\). Dividing the first by \(r\) and adding, \(V_H=1/r-e^{-2r}(1+1/r)\). Then
\[ J=\int_0^\infty4r^2e^{-2r}V_H\,dr=1-4\Big(\frac{2}{64}+\frac1{16}\Big)=\frac58 . \]
For exchange, \(E_x=-\tfrac34(6/\pi)^{1/3}\int n^{4/3}d^3r\), whose derivative is the \(v_x\) used above, and
\[ \int n^{4/3}d^3r=\frac{4\pi}{\pi^{4/3}}\,\frac{2}{(8/3)^3}=\frac{27}{64\,\pi^{1/3}},\qquad E_x=-\frac{81}{256}\,6^{1/3}\pi^{-2/3}. \]
With \(h_0=\langle\phi|h|\phi\rangle\), the energy at occupation \(p\) is \(E(p)=ph_0+\tfrac12p^2J+p^{4/3}E_x\), and \(\epsilon(p)=h_0+pJ+\tfrac43p^{1/3}E_x\). The self-term is \(\epsilon_{HX}=J+\tfrac43E_x\), and \(\Delta=\epsilon(1)-E(1)=\tfrac12J+\tfrac13E_x\). Therefore
\[ \alpha=\frac{J/2+E_x/3}{J+4E_x/3}=\frac12+\frac{-E_x/3}{J+4E_x/3}. \]
One half is the Hartree-only value, and exchange raises it as long as \(\epsilon_{HX}>0\). With \(J=17.0071\) eV and \(E_x=-7.2937\) eV, both tested against quadrature, \(\epsilon_{HX}=17.0071-9.7249=7.2822\) eV, \(\Delta=8.5036-2.4312=6.072\) eV and \(\alpha=0.834\). Here the target itself is flawed: one electron has no interaction, its removal energy with this orbital is \(-I=h_0\), and reaching it takes \(\alpha=1\).



This part has built the pseudo-SIC operator and shown that \(\alpha=\tfrac12\) follows if the level depends on occupation only through its linearised self-potential, an assumption that exchange breaks in the frozen one-electron model. What remains is to test the factor for the many-electron Si atom, to see how screening by the surroundings changes it, and to follow its effect on bands.

Numerical values quoted here were computed with a short program.
